Nuclear Charge Models and the 1s Energy at Equal rms Radius

**Problem**

One electron is bound in the 1s state to a static, spherical nucleus of infinite mass. The nuclear charge is distributed as a Gaussian, a uniform sphere or a Fermi function, all with the rms radius a taken from the assumed rule

a = (0.836 A^(1/3) + 0.570) fm.

For Z = 20 to 100, how do the three 1s energies compare, and how large are their differences relative to the finite-size shift?

The formula supplies a radius; the energies must come from the Dirac equation. The mass number A is the integer nearest to the solution of Z = A/(1.98 + 0.0155 A^(2/3)), a smooth rule that does not select particular isotopes. Radiative corrections and nuclear polarization are left out. Derivations use atomic units, with c = 1/α, and energies exclude the rest energy.

**A tempting solution**

Treat the difference between the extended and point potentials as a perturbation. The nucleus is tiny compared with the 1s orbital, so replace the electron density by its value at the origin, Z³/π:

ΔE = (Z³/π) ∫ (V + Z/r) 4πr² dr = (Z³/π)(2πZ/3)a² = (2/3)Z⁴a².

Only the rms radius appears. Relativity raises the density at the nucleus, but that factor is common to all models. The three energies are therefore equal, and the model dependence is zero.

**Where it fails**

The integral of the potential is right. The fault is the constant density. To see what it discards, let A and B be two nuclear models, with H_A|A⟩ = E_A|A⟩ and H_B|B⟩ = E_B|B⟩. Let H_A act to the left and H_B to the right in ⟨A|H_A − H_B|B⟩. The Hamiltonians differ only in their potentials, so

E_A − E_B = ⟨A|V_A − V_B|B⟩/⟨A|B⟩.

Write D = V_A − V_B. For the 1s state let G and F be the large and small radial functions divided by r, and let w = G_A G_B + F_A F_B. Then

E_A − E_B = ∫ D w r² dr / ∫ w r² dr.

Let ρ be the nuclear density normalized to one. Poisson's equation is (r²D′)′ = 4πZ(ρ_A − ρ_B)r². Multiply it by r² and integrate by parts twice. The boundary terms r⁴D′ and r³D vanish at both ends, leaving

6 ∫ D r² dr = Z(⟨r²⟩_A − ⟨r²⟩_B) = 0.

A constant w thus gives no splitting. The whole splitting comes from the variation of w across the nucleus, which the tempting solution removed.

**The sign of the splitting**

Let A be the Gaussian or Fermi model and B the uniform sphere. Going outward, ρ_A − ρ_B is positive, then negative, then positive beyond the sphere. The difference in enclosed charge, which sets the sign of D′, is then first positive and later negative. So D rises to a maximum and falls to zero from above. Since ∫ D r² dr = 0, D must be negative near the centre, and it changes sign once, at some r₀.

Next, w must be shown to decrease. With u = (ε − V)/c, the radial equations for κ = −1 are

G′ = (2c + u)F,  F′ = −2F/r − uG.

Inside a small, highly charged nucleus u ≈ −V/c is much larger than 2c. Drop 2c and normalize G(0) = 1. To lowest order F = −r⁻² ∫₀^r u s² ds, which is negative, and G′ = uF. To order (Zα)²,

w′ = u_A F_A + u_B F_B + F_A′F_B + F_A F_B′
 = (u_A − u_B)(F_A − F_B) − 4F_A F_B/r.

Here u_A − u_B = −D/c. Since D is negative first and ∫ D r² dr = 0, F_A − F_B is never positive.

- For r < r₀, u_A > u_B, so neither term of w′ is positive.
- For r > r₀, the first term is positive but smaller than u_B|F_A|. Because u_B decreases outward, |F_B| ≥ u_B r/3, and the second term has magnitude at least (4/3)u_B|F_A|. It wins.

So w decreases. Subtracting the constant w(r₀), which contributes nothing,

∫ D w r² dr = ∫ D [w − w(r₀)] r² dr < 0,

because the two factors have opposite signs on both sides of r₀. At this order both diffuse models bind the electron more strongly than the uniform sphere.

**The size for a small nucleus**

Put r = ax, V = Zv/a, F = Zα φ and G = 1 + (Zα)²η. The massless equations become (x²φ)′ = x²v and η′ = −vφ, so

φ = x⁻² ∫₀^x v s² ds,  η = −∫₀^x vφ ds.

The numerator of the splitting is Za² ∫ (v_A − v_B)x² w dx. The finite-size shift ΔE has the leading numerator Za²/6, by the moment relation with a point nucleus as partner. The common normalization cancels:

(E_A − E_B)/ΔE → K(Zα)²,
K = 6 ∫ (v_A − v_B)x²[η_A + η_B + φ_Aφ_B] dx.

For Gaussian minus uniform, K = −0.03395. The law requires small Zα and a ≪ Zα², so that the rest-energy term 2c is negligible inside the nucleus. For a test nucleus with a = 0.003 fm and Z = 5, the solved splitting is 0.9999 of this law. Agreement this close is partly accidental. Scaling the Z = 20 results given below, higher orders in Zα contribute about −0.0007 and the mass terms about +0.0006, so the test supports the law to about 0.1%.

**Energies without the expansion**

The shapes are fixed first.

- Gaussian: exp(−ξr²), with ξ = 3/(2a²).
- Uniform: R² = 5a²/3.
- Fermi: f = 1/(1 + exp((r − C)/d)). The density falls from 90% to 10% over 2d ln 9 = 4d ln 3. Setting this to 2.30 fm gives d = 0.52339 fm.

With q = (πd/C)², the Sommerfeld expansion gives

∫ f r² dr = (C³/3)(1 + q),
∫ f r⁴ dr = (C⁵/5)(1 + 10q/3 + 7q²/3) = (C⁵/5)(1 + q)(1 + 7q/3).

Their ratio is a² = (3/5)C²(1 + 7q/3), hence C² = 5a²/3 − 7π²d²/3. The leading omitted terms are 2d³e^(−C/d) and 24d⁵e^(−C/d).

Inside the charge, the ratio y = F/G obeys

y′ = F′/G − yG′/G = −2y/r − u − (2c + u)y².

Near the origin (r²y)′ ≈ −ur², so y ≈ −ur/3 starts the outward integration.

Outside, V = −Z/r. Define W = 1 + ε/c², s = √(1 − W²), λ = cs, ν = ZαW/s and γ = √(1 − (Zα)²). Write

rG = √(1 + W)(X + Y),  rF = √(1 − W)(Y − X).

Substitution in the radial equations gives

X′ + Y′ = (X + Y)/r + [λ + Zα(1 − W)/(sr)](Y − X),
Y′ − X′ = −(Y − X)/r + [λ − Zα(1 + W)/(sr)](X + Y).

Half the difference and half the sum are

rX′ = (ν − λr)X + (1 + Zα/s)Y,
rY′ = (λr − ν)Y + (1 − Zα/s)X.

The decaying solution uses Tricomi's function U, with b = 1 + 2γ and z = 2λr:

X = r^γ e^(−λr) U(γ − ν, b, z),
Y = (Zα/s − 1) r^γ e^(−λr) U(γ − ν + 1, b, z).

The first equation follows from zU′(p) = −pU(p) + p(p − b + 1)U(p + 1) with p = γ − ν, because p(p − b + 1) = ν² − γ² = (Zα/s)² − 1. The second follows from zU′(p + 1) = (p + 1 − b + z)U(p + 1) − U(p). The energy is fixed by

y = √((1 − W)/(1 + W)) (Y − X)/(Y + X)

at the edge of the charge. Solving for the shift from the point-nucleus level avoids subtracting two large energies.

**Results**

For Z = 100 the rule gives A = 261, and a = 0.836 × 261^(1/3) + 0.570 = 5.913 fm. The energies are

Gaussian: −161164.534 eV
Fermi: −161159.771 eV
uniform: −161158.846 eV.

The uniform nucleus lies 454.89 eV above the point-nucleus level. Relative to this shift,

Gaussian − uniform: −5.688/454.89 = −1.25%,
Fermi − uniform: −0.9246/454.89 = −0.203%.

The larger splitting is 0.209 hartree in magnitude. Diagonalization in a Gaussian basis reproduces the three energies within 0.0004 eV.

The order Gaussian, Fermi, uniform, from lowest to highest, holds at all nine charges computed, Z = 20, 30, …, 100. The splittings from the uniform model, as percentages of its shift, are:

Z = 20: Gaussian −0.084, Fermi −0.043
Z = 40: Gaussian −0.305, Fermi −0.096
Z = 60: Gaussian −0.624, Fermi −0.148
Z = 80: Gaussian −0.977, Fermi −0.187
Z = 100: Gaussian −1.250, Fermi −0.203

The Fermi shape moves toward the uniform one as Z grows: d/a falls from 0.150 at Z = 20 to 0.089 at Z = 100, and the magnitude of its K falls from 0.0172 to 0.0055. With the 25-fold growth of (Zα)², the leading law alone would raise the relative Fermi-uniform splitting about eightfold. The computed splitting also falls from 1.19 to 0.69 of that law, which leaves a rise by a factor of 4.7. The Gaussian-uniform splitting, whose K is fixed, grows faster.

At Z = 20 the Fermi entry carries a small flaw. The omitted exponential terms make its a² too small by about 8 parts in a million, which accounts for about 2% of the Fermi-uniform splitting. The ordering is unaffected and the entry still rounds to −0.043. With the rms radius made exact, however, the factor 1.19 quoted above becomes 1.165, close to the Gaussian's 1.16, and the rise of 4.7 becomes 4.8.

**How far the leading law reaches**

At Z = 20 the law gives −0.03395 × (20/137.036)² = −0.072% for Gaussian minus uniform. The computed value is 1.16 times as large. Shrinking the nucleus to 0.003 fm at the same Z changes this factor to 0.989. Without rest-energy and binding-energy terms the ratio could not depend on a, so those terms cause the whole excess, and higher orders in Zα lower the factor by about 0.011. At Z = 100 the law gives −1.81%, and the computed value is 0.69 of that. The near agreement at Z = 50, a factor of 1.007, is a cancellation. Shrinking the nucleus to 0.003 fm gives 0.928, so higher orders in Zα contribute about −0.07 and the mass terms about +0.08.

**The splitting as a radius error**

For a small nucleus whose shape is scaled as a whole (for the Fermi model, at fixed d/a), the massless interior equations contain no length except a, so y at the edge does not depend on a. Just outside, G is a combination of r^(γ−1) and B r^(−γ−1). Matching at a fixed y requires B ∝ a^(2γ), and the energy shift is proportional to B to first order. To see this, let P = rG and Q = rF, and let P₀, Q₀ be the point-nucleus solution. Outside the charge the radial equations give (P₀Q − Q₀P)′ = −(ΔE/c)(P₀P + Q₀Q). Integrating from the edge to infinity gives ΔE ∫(P₀P + Q₀Q) dr = c(P₀Q − Q₀P) at the edge. The r^γ part drops out of the right side, which leaves a constant times B. Hence

δ(ΔE)/ΔE ≈ 2γ δa/a.

At Z = 100, 2γ = 1.367, while enlarging the uniform nucleus by 1% gives an exponent of 1.338. Scaled from that 1% change, replacing the uniform sphere by a Gaussian acts like reducing a by 0.93%, or 0.055 fm. At Z = 20, where the exponent is 1.976, the equivalent reduction is 0.0841/1.976 = 0.043%. The Fermi-uniform difference at Z = 100 corresponds to about 0.203/1.338 = 0.15%. If the radius is uncertain by more than these amounts, that uncertainty outweighs the corresponding choice of model.

These figures measure the spread among three chosen shapes, with one fixed Fermi skin thickness. They do not bound the error for a real nucleus, whose charge may be deformed or have a different skin. The full set of energies and splittings is in the numerical output.

Values computed for the example and the checks

```
Inputs: 1/alpha = 137.035999; hartree = 27.211386 eV
Fermi skin = 2.30 fm; d = 0.52339 fm
Z, A, rms radius (fm), Fermi half-density radius (fm), gamma
 20  43 3.4988 3.7543 0.98929
 30  67 3.9655 4.4609 0.97574
 40  92 4.3440 5.0142 0.95645
 50 118 4.6705 5.4815 0.93106
 60 144 4.9519 5.8788 0.89905
 70 172 5.2192 6.2524 0.85969
 80 201 5.4671 6.5960 0.81191
 90 231 5.6995 6.9161 0.75410
100 261 5.9126 7.2081 0.68373
Z, 1s energies (eV): point, Gaussian, Fermi, uniform
 20 -5471.570938 -5471.556203 -5471.556197 -5471.556191
 30 -12395.464170 -12395.351237 -12395.351112 -12395.351034
 40 -22253.675627 -22253.143515 -22253.142400 -22253.141889
 50 -35228.572188 -35226.608715 -35226.602145 -35226.599734
 60 -51584.144377 -51577.841416 -51577.811217 -51577.801846
 70 -71697.826749 -71678.988280 -71678.868279 -71678.836053
 80 -96115.843336 -96061.605934 -96061.173653 -96061.071030
 90 -125655.584228 -125500.742255 -125499.279121 -125498.967300
100 -161613.734315 -161164.533655 -161159.770588 -161158.846016
Z, uniform shift (eV), G-U (eV), F-U (eV), G-U (%), F-U (%) of shift
 20 0.014747 -1.24e-05 -6.395e-06 -0.0841 -0.0434
 30 0.11314 -0.0002028 -7.788e-05 -0.1792 -0.0688
 40 0.53374 -0.001626 -0.0005109 -0.3047 -0.0957
 50 1.9725 -0.00898 -0.002411 -0.4553 -0.1222
 60 6.3425 -0.03957 -0.00937 -0.6239 -0.1477
 70 18.991 -0.1522 -0.03223 -0.8016 -0.1697
 80 54.772 -0.5349 -0.1026 -0.9766 -0.1874
 90 156.62 -1.775 -0.3118 -1.1333 -0.1991
100 454.89 -5.688 -0.9246 -1.2503 -0.2033
Z, K for F-U, computed/leading G-U, same F-U, G-U as radius change (%), shift exponent
 20 -0.01717 1.163 1.186 -0.0423 1.9764
 30 -0.01300 1.102 1.105 -0.0916 1.9477
 40 -0.01065 1.054 1.055 -0.1591 1.9072
 50 -0.00911 1.007 1.008 -0.2445 1.8542
 60 -0.00804 0.959 0.959 -0.3476 1.7875
 70 -0.00718 0.905 0.905 -0.4683 1.7056
 80 -0.00651 0.844 0.844 -0.6062 1.6061
 90 -0.00597 0.774 0.774 -0.7611 1.4854
100 -0.00552 0.692 0.691 -0.9327 1.3383
K for Gaussian minus uniform = -0.03395 (dimensionless)
Small test nucleus: rms radius = 0.003 fm
Its computed/leading splitting: Z=5 0.9999, Z=20 0.9889
Its shift/(2 Z^4 a^2/3) at Z=5 = 1.0210
Z=100 largest matching-diagonalization gap = 3.6e-04 eV
Z=100 overlap identity: G-U -5.6870 eV, F-U -0.9242 eV
```
